# Electron spin polarization from circularly polarized light in GaAs

**Setting.** Light travels along $+z$ through unstrained bulk GaAs. Each photon carries angular momentum $+\hbar$ along $z$. At the zone centre the conduction states are $S\uparrow$ and $S\downarrow$. The valence orbitals $X,Y,Z$ combine with spin into a fourfold $J=3/2$ level (heavy and light holes) and a twofold $J=1/2$ level (split-off), lower by $\Delta$. Define

$$P=\frac{n_\uparrow-n_\downarrow}{n_\uparrow+n_\downarrow},$$

where $n_\uparrow,n_\downarrow$ count the created conduction electrons with spin along $+z$ and $-z$. Use the electric-dipole approximation, and neglect the spin splitting caused by the missing inversion centre. Until part (f), neglect spin relaxation.

## (a) Which valence orbital absorbs the light?

**Answer.** With the field's absorbing part proportional to $e^{-i\omega t}$, the polarization vector is $\mathbf e=(\hat x+i\hat y)/\sqrt2$, and the transition operator is proportional to $\mathbf e\cdot\mathbf p$.

Cubic symmetry fixes the matrix elements. A half-turn about $x$ leaves $S$ and $p_x$ unchanged but reverses $Y$ and $Z$, so $\langle S|p_x|Y\rangle=\langle S|p_x|Z\rangle=0$. The other axes behave likewise, and threefold rotations make the diagonal elements equal:

$$\langle S|p_i|X_j\rangle=p_0\,\delta_{ij}.$$

Take orbitals of definite $L_z=m$: $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$ and $|0\rangle=Z$. Then

$$\langle S|\mathbf e\cdot\mathbf p|{-1}\rangle=\frac{p_0}{2}\,[1+i(-i)]=p_0,$$

$$\langle S|\mathbf e\cdot\mathbf p|{+1}\rangle=-\frac{p_0}{2}\,[1+i(i)]=0,$$

and the element from $|0\rangle$ vanishes. Only the orbital $m=-1$ absorbs. The operator does not act on spin, so the electron keeps the spin that accompanied this orbital.

## (b) Find the transition strengths at the zone centre and the polarization at the band edge, giving the four $J=3/2$ states equal weight.

**Answer.** The lowest state is $|3/2,-3/2\rangle=|{-1}\rangle\downarrow$. Apply $J_+=L_++S_+$, in units of $\hbar$. On the left, $J_+|3/2,-3/2\rangle=\sqrt3\,|3/2,-1/2\rangle$. On the right, $L_+|{-1}\rangle=\sqrt2|0\rangle$ and $S_+\!\downarrow\,=\,\uparrow$. Hence

$$|3/2,-1/2\rangle=\sqrt{\tfrac23}\,|0\rangle\downarrow+\sqrt{\tfrac13}\,|{-1}\rangle\uparrow .$$

The orthogonal combination with the same $J_z$ is the split-off state

$$|1/2,-1/2\rangle=\sqrt{\tfrac13}\,|0\rangle\downarrow-\sqrt{\tfrac23}\,|{-1}\rangle\uparrow .$$

States with $J_z=+1/2$ contain $|0\rangle\uparrow$ and $|{+1}\rangle\downarrow$, and $|3/2,3/2\rangle=|{+1}\rangle\uparrow$. None contains $m=-1$, so none absorbs. In units of $|p_0|^2$ the strengths are therefore:

- heavy hole, $J_z=-3/2$, to $\downarrow$: $1$;
- light hole, $J_z=-1/2$, to $\uparrow$: $1/3$;
- split-off, $J_z=-1/2$, to $\uparrow$: $2/3$.

Just above the gap the split-off band cannot take part, and

$$P=\frac{1/3-1}{1/3+1}=-\frac12 .$$

The magnitude is 50 percent. The minus sign means that the spins point against the photon angular momentum; reversing the helicity reverses it. Angular momentum is conserved: in the heavy-hole transition $J_z$ goes from $-3/2$ to $-1/2$, a gain of one unit.

## (c) Away from $\mathbf k=0$, heavy and light holes have different masses and their states are quantized along $\mathbf k$. Does the result of (b) survive?

**Answer.** First take isotropic bands. Let $\mathbf k$ make an angle $\theta$ with $z$, and put $c=\cos\theta$. Rotation about $z$ changes no rate, so $\mathbf k$ may lie in the $xz$ plane. Two unit vectors perpendicular to it are $\mathbf a=(c,0,-\sin\theta)$ and $\mathbf b=(0,1,0)$.

The two heavy-hole states have orbitals $(\mathbf a\pm i\mathbf b)/\sqrt2$, apart from phases, with spin parallel ($+$) or antiparallel ($-$) to $\mathbf k$. Their amplitudes, in units of $p_0$, are

$$\mathbf e\cdot\frac{\mathbf a\pm i\mathbf b}{\sqrt2}=\frac{c\pm i(i)}{2}=\frac{c\mp1}{2}.$$

The initial states are distinct, so their rates add:

$$R_{hh}=\frac{(1-c)^2+(1+c)^2}{4}=\frac{1+c^2}{2}.$$

A spin along $\pm\mathbf k$ has $\langle\sigma_z\rangle=\pm c$. The spin generated, meaning the rate into $\uparrow$ minus that into $\downarrow$, is

$$S_{hh}=c\,\frac{(1-c)^2-(1+c)^2}{4}=-c^2 .$$

Summed over the whole $J=3/2$ level, part (b) gives rate $4/3$ and spin $-2/3$. This sum does not depend on the basis chosen within the level, so the light holes supply the remainder:

$$R_{lh}=\frac43-\frac{1+c^2}{2}=\frac{5-3c^2}{6},\qquad S_{lh}=c^2-\frac23 .$$

Over all directions $\langle c^2\rangle=1/3$. Both bands then have mean rate $2/3$ and mean spin $-1/3$. Each separately gives $P=-1/2$, so their relative densities of states, and hence their masses, do not matter.

Real valence bands are warped. To second order in $k$, the $J=3/2$ Hamiltonian is a constant plus $T=\sum_{ij}Q_{ij}J_iJ_j$, with $Q$ real, symmetric and traceless. Time reversal and inversion make the levels doubly degenerate. Since $\operatorname{Tr}T=0$, the levels of $T$ are $\pm t$, and the projectors onto the two bands are

$$\Pi_\pm=\frac12\left(1\pm\frac{T}{t}\right).$$

Directions related by a cubic rotation have the same energies and the same weight. Averaging $Q$ over them removes its off-diagonal elements, through half-turns, and equalizes its diagonal elements, through threefold rotations. Being traceless, the average is zero. Each averaged projector is half the identity in the $J=3/2$ space, and $P=-1/2$ again. This holds for weights that depend on energy, including partial filling by holes, provided that the interband matrix element is constant and mixing with other levels is negligible.

## (d) Now include the split-off transitions, giving all six valence states equal weight. Find $P$ and explain it.

**Answer.** Up-spin electrons come from the light-hole and split-off states, down-spin electrons from the heavy-hole state:

$$P=\frac{(1/3+2/3)-1}{(1/3+2/3)+1}=0 .$$

The split-off transitions alone would give $P=+1$. The six states together form a complete set of three orbitals times two spins. A sum over them may equally use the product states $|m\rangle\uparrow$ and $|m\rangle\downarrow$, of which $|{-1}\rangle\uparrow$ and $|{-1}\rangle\downarrow$ absorb equally. Light does not act on spin here; a net polarization appears when the spin-orbit splitting lets the photon energy select part of the complete set.

## (e) Does the polarization vanish as soon as $\hbar\omega>E_g+\Delta$? Use parabolic bands, and evaluate at 2.00 eV.

**Answer.** For a band pair with reduced mass $\mu_b$ and edge $E_b$, the transition energy is $E_b+\hbar^2k^2/2\mu_b$. The number of states per unit energy is proportional to

$$D_b\propto \frac{k^2}{dE/dk}=\frac{\mu_b k}{\hbar^2}\propto\mu_b^{3/2}\sqrt{\hbar\omega-E_b}.$$

The split-off pair has rate $2/3$ and spin $+2/3$; each of the other pairs has rate $2/3$ and spin $-1/3$. Therefore

$$P=\frac{-\frac13(D_{hh}+D_{lh})+\frac23D_{so}}{\frac23(D_{hh}+D_{lh}+D_{so})}.$$

Define $w=2D_{so}/(D_{hh}+D_{lh})$, the split-off weight relative to the mean of the other two. Substituting $D_{so}=w(D_{hh}+D_{lh})/2$ and cancelling the common factor gives

$$P=\frac{-\frac13+\frac w3}{\frac23\left(1+\frac w2\right)}=-\frac{1-w}{2+w}.$$

In this parabolic model, $w=0$ at the split-off threshold and $P$ is still $-1/2$. Band mixing at finite $k$, neglected here, already reduces the magnitude to about 41 percent at that energy. Cancellation requires $w=1$. With the GaAs masses used below, the parabolic $w$ rises only toward 0.96 at high photon energy, so in this model $P$ shrinks but never quite reaches zero.

Rough GaAs values are $E_g=1.42$ eV and $\Delta=0.34$ eV, which put the threshold at 1.76 eV. At 2.00 eV (620 nm) the joint densities relative to the heavy-hole one are $1$, $0.4870$ and $0.4599$ for heavy-hole, light-hole and split-off transitions. Thus

$$w=\frac{2(0.4599)}{1.4870}=0.6186,\qquad P=-\frac{0.3814}{2.6186}=-0.146 .$$

Cancellation is incomplete. An eight-band $\mathbf k\cdot\mathbf p$ calculation, which lets the conduction and valence states mix at finite $k$, gives $-11$ percent instead of $-15$ percent. Its separate contributions have polarizations of $-47$, $+7$ and $+96$ percent for heavy-hole, light-hole and split-off transitions. These values depend on the Kane energy, which sets the coupling between conduction and valence states: raising it from 21 to 25 eV at fixed electron mass changes the total to about $-13$ percent and the light-hole value to about $+3$ percent. In either case the light-hole value is far from the $-50$ percent of part (c), so fixed zone-centre states are a poor description of that band here. Mixing between light-hole and split-off states is the larger cause, though not the only one. With valence mixing alone (pure $S$ conduction states and a constant matrix element) the light-hole value is about $-12$ percent. With conduction-valence mixing alone (split-off band removed) it is about $-41$ percent. The $+7$ percent needs both.

The role of spin-orbit coupling was tested in the same model at 1.50 eV. With $\Delta$ reduced nearly to zero and the other parameters fixed, $|P|$ was 0.000 percent. The bands still have unequal weights at this energy, but without spin-orbit coupling each orbital state absorbs equally for both spins, so no polarization can arise.

## (f) A heavily p-doped GaAs photocathode at 300 K is lit at 1.50 eV. Electrons stay inside for an exponentially distributed time of mean $\tau=30$ ps, and spin relaxes with time constant $\tau_s=100$ ps. Find the emitted polarization and judge the neglected effects.

**Answer.** Assume that escape does not depend on spin. An electron leaving after time $t$ retains the fraction $e^{-t/\tau_s}$ of the initial polarization $P_0$. Averaging over dwell times,

$$P=\frac{P_0}{\tau}\int_0^\infty e^{-t/\tau-t/\tau_s}\,dt=\frac{P_0}{1+\tau/\tau_s}=-\frac{0.50}{1.30}=-0.38 .$$

For $\tau\ll\tau_s$ the created value survives; for $\tau\gg\tau_s$ it is lost.

The other corrections to the created polarization can be sized at this photon energy (827 nm):

- **Band mixing.** The eight-band model gives $-49.6$ percent, a change of 0.4 percentage points in magnitude. This uses the undoped gap; heavy doping narrows it and so raises the excess energy. A narrowing of 50 meV would make the change about 1 point.
- **Hole filling.** For $5\times10^{18}$ holes per cm³, the final hole states are occupied with probability 0.28 (heavy) and 0.12 (light) if the bands are spherical and parabolic. The warped, nonparabolic eight-band dispersions lower these to about 0.23 and 0.10. Filling weakens absorption, but under the assumptions of part (c) it leaves the polarization of each band at $-50$ percent. In the eight-band model it shifts the total by less than 0.1 point.
- **Photoelectron degeneracy.** At 1 W/cm² and a rough absorption coefficient of $10^4$ cm⁻¹, the electron density is $1.25\times10^{12}$ cm⁻³. The conduction band's effective density of states is $4.35\times10^{17}$ cm⁻³, so blocking by photoelectrons is negligible.
- **Split-off tail.** The photon energy is 0.26 eV short of the split-off threshold. With $k_BT=25.9$ meV, the Boltzmann factor is about $4\times10^{-5}$. This is an order-of-magnitude guide, not a calculated absorption.
- **Electron-hole attraction.** Its unscreened binding scale is 4.9 meV, below both $k_BT$ and the 80 meV excess energy. Its effect on $P$ was not calculated.

The doping and photon energy are in the range used for GaAs spin-polarized electron sources, while the two times are rough and depend on thickness, doping and surface preparation. Unstrained bulk cathodes deliver very roughly 35 percent, similar in size to the 38 percent found here; since the times were assumed, this is a consistency of scale and not a prediction. The assumption that such devices break most plainly is spin conservation before emission, which in this example lowers the magnitude from 50 to 38 percent.

Strain breaks a different assumption, the degeneracy of heavy and light holes. If strain along $z$ raises the heavy-hole edge above the light-hole edge by more than the spectral and thermal broadening, light tuned to that edge selects the first transition in part (b), and the ideal created polarization approaches $-100$ percent. The numerical output below gives the remaining input and intermediate values.

## Table of computed values

```
Gap Eg (rough input): 1.42 eV
Spin-orbit splitting Delta (rough input): 0.34 eV
Electron mass (rough input): 0.067 m0
Luttinger parameters (rough inputs): 7.0, 2.1, 2.9 (dimensionless)
Kane energy fixed by electron mass: 21.13 eV
Strength hh -3/2 to down: 1.0000 p0^2
Strength lh -1/2 to up: 0.3333 p0^2
Strength so -1/2 to up: 0.6667 p0^2
P from hh and lh at edge: -50.00 %
P from split-off alone: 100.00 %
Magnitude of P with all six equally weighted: 0.00 %
Angular mean rate, hh: 0.6667 p0^2
Angular mean spin, hh: -0.3333 p0^2
Angular mean rate, lh: 0.6667 p0^2
Angular mean spin, lh: -0.3333 p0^2
P of warped hh with hole filling: -50.000 %
P of warped lh with hole filling: -50.000 %
Spherical hh mass: 0.5435 m0
Spherical lh mass: 0.0822 m0
Split-off mass: 0.1655 m0
Working photon energy: 1.50 eV
Working wavelength: 826.6 nm
Higher photon energy: 2.00 eV
Higher-energy wavelength: 619.9 nm
Joint density at 2.00 eV relative to hh, hh: 1.0000
Joint density at 2.00 eV relative to hh, lh: 0.4870
Joint density at 2.00 eV relative to hh, so: 0.4599
Split-off weight w at 2.00 eV, parabolic: 0.6186
P at 2.00 eV, parabolic formula: -14.56 %
P at 2.00 eV, direct k summation: -14.56 %
High-energy limit of parabolic w: 0.9617
Eight-band P at Eg + 1 meV: -50.00 %
Eight-band P at 1.50 eV: -49.56 %
Eight-band P at 2.00 eV: -11.35 %
Eight-band P at 2.00 eV from hh: -46.83 %
Eight-band P at 2.00 eV from lh: 7.33 %
Eight-band P at 2.00 eV from so: 96.40 %
Eight-band |P| at 1.50 eV, Delta near zero: 0.000 %
Dwell time (rough input): 30 ps
Spin relaxation time (rough input): 100 ps
P after spin relaxation, ideal initial value: -38.46 %
Temperature: 300 K
Thermal energy: 25.85 meV
Thermal-tail factor to split-off edge at 1.50 eV: 4.29e-05
Hole density (rough input): 5.0e+18 cm^-3
Hole occupation at hh transition, 1.50 eV: 0.2828
Hole occupation at lh transition, 1.50 eV: 0.1213
Light intensity: 1.0 W/cm^2
Absorption coefficient (rough input): 1.0e+04 cm^-1
Photoelectron density: 1.25e+12 cm^-3
Conduction effective density of states: 4.35e+17 cm^-3
Relative permittivity (rough input): 12.9
Unscreened hh exciton binding scale: 4.88 meV
```
